# Franz two-band tunnelling exponent for a trapezoidal silica barrier: test program

```python
"""
Result under test: WKB exponent of a trapezoidal oxide barrier with Franz's
two-band dispersion kappa^2 = (2m/hbar^2) eps (1 - eps/Eg):
    S = 2 sqrt(2m) Eg^(3/2) / (hbar e F) * [G(phi1/Eg) - G(phi2/Eg)],
    G(u) = [arccos(1-2u) - 2(1-2u) sqrt(u(1-u))] / 8,
and its parabolic limit for Eg -> infinity at fixed mass m.
eps: depth of the electron energy below the oxide conduction edge (eV)
phi1, phi2: eps at entrance and exit; Eg: oxide gap; F: field; t: thickness
Energies are in eV and lengths in nm throughout.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp

# 2 m0 / hbar^2 in 1/(eV nm^2)
FREE = 2 * const.m_e * const.e / const.hbar**2 * 1e-18
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # eV nm

# Rough typical values for a thin gate oxide on silicon
phi1, gap, mass, thick, field_MV = 3.1, 9.0, 0.6, 2.0, 6.0
field = 0.1 * field_MV                 # V/nm
drop = field * thick
phi2 = phi1 - drop
c_ox = FREE * mass


def kappa(eps, Eg=gap):
    return np.sqrt(c_ox * eps * (1 - eps / Eg))


def G(u):
    return (np.arccos(1 - 2*u) - 2*(1 - 2*u)*np.sqrt(u*(1 - u))) / 8


def S_franz(p1, p2, length, Eg=gap):
    slope = (p1 - p2) / length
    return 2*np.sqrt(c_ox)*Eg**1.5*(G(p1/Eg) - G(p2/Eg))/slope


def S_parabolic(p1, p2, length):
    slope = (p1 - p2) / length
    return 4*np.sqrt(c_ox)*(p1**1.5 - p2**1.5)/(3*slope)


# Closed forms against quadrature over position; last case passes midgap
for p1, p2, length in [(phi1, phi2, thick), (3.1, 0.0, 5.0), (8.0, 2.0, 4.0)]:
    def depth(x):
        return max(p1 - (p1 - p2)*x/length, 0.0)
    direct = 2*quad(lambda x: kappa(depth(x)), 0, length, limit=200)[0]
    assert abs(direct/S_franz(p1, p2, length) - 1) < 1e-6
    direct = 2*quad(lambda x: np.sqrt(c_ox*depth(x)), 0, length, limit=200)[0]
    assert abs(direct/S_parabolic(p1, p2, length) - 1) < 1e-6

# Dispersion and band-edge mass from the two-band Hamiltonian
hv = np.sqrt(gap / c_ox)               # hbar*v in eV nm


def two_band(k):
    return np.array([[0, hv*k], [hv*k, -gap]])


for eps in (0.5, 1.9, 3.1, 7.0):
    levels = np.linalg.eigvals(two_band(1j*kappa(eps)))
    assert min(abs(levels + eps)) < 1e-8
k_small = 0.01
edge_energy = np.linalg.eigvalsh(two_band(k_small))[-1]
assert abs(edge_energy*c_ox/k_small**2 - 1) < 1e-5


# Transmission by integrating the coupled two-band envelope equations
def log_transmission(p1, p_end, length, K_left, K_right):
    rho_l = np.sqrt(K_left/(gap + K_left))
    rho_r = np.sqrt(K_right/(gap + K_right))

    def rhs(x, y):
        eps = p1 + (p_end - p1)*x/length
        return np.array([(gap - eps)*y[1], eps*y[0]])/hv

    sol = solve_ivp(rhs, (length, 0), np.array([1, 1j*rho_r], complex),
                    method="DOP853", rtol=1e-9, atol=1e-12)
    assert sol.success
    psi, chi = sol.y[:, -1]
    incoming = (psi + chi/(1j*rho_l))/2
    return np.log(rho_r/(rho_l*abs(incoming)**2))


def contact_factor(eps, K):
    eta = np.sqrt(eps/(gap - eps))
    rho = np.sqrt(K/(gap + K))
    return 4*eta*rho/(eta**2 + rho**2)


K_left = 0.5
K_right = K_left + drop
ln_prefactor = np.log(contact_factor(phi1, K_left)
                      * contact_factor(phi2, K_right))
residuals = []
for factor in (1, 4):
    length = factor*thick
    lnT = log_transmission(phi1, phi2, length, K_left, K_right)
    residuals.append(lnT + S_franz(phi1, phi2, length) - ln_prefactor)
    if factor == 1:
        lnT_example = lnT
# Finite-thickness WKB corrections are first order in kappa'/kappa^2
assert abs(residuals[0]) < 0.05
assert abs(residuals[1]) < 0.02

# Triangular barrier: field continues past eps = 0 and ends in a kink at
# kinetic energy K_exit; reflection there makes the residual depend on K_exit
K_exit = 1.5
tri_length = phi1/field
lnT_tri = log_transmission(phi1, -K_exit, (phi1 + K_exit)/field,
                           K_left, K_exit)
S_tri = S_franz(phi1, 0.0, tri_length)
tri_residual = lnT_tri + S_tri - np.log(contact_factor(phi1, K_left))
assert abs(tri_residual) < 0.1

# Infinite-gap limit and its first correction
S = S_franz(phi1, phi2, thick)
S_par = S_parabolic(phi1, phi2, thick)
first = 0.3*(phi1**2.5 - phi2**2.5)/(phi1**1.5 - phi2**1.5)   # eV
remainders = [S_franz(phi1, phi2, thick, Eg)/S_par - 1 + first/Eg
              for Eg in (200.0, 400.0)]
assert abs(remainders[0]/remainders[1] - 4) < 0.1
assert abs(S_franz(phi1, phi2, thick, 1e4)/S_par - 1) < 1e-3

# Zero-field limit at fixed thickness
nearly_flat = S_franz(phi1, phi1 - 1e-4, thick)
assert abs(nearly_flat/(2*kappa(phi1 - 5e-5)*thick) - 1) < 1e-8

# Equivalent parabolic masses and Fowler-Nordheim slopes
S_tri_par = S_parabolic(phi1, 0.0, tri_length)
mass_direct = mass*(S/S_par)**2
mass_tri = mass*(S_tri/S_tri_par)**2
assert mass_direct < mass_tri < mass

# Neglected effect: image force between two silicon electrodes
diel_ox, diel_si = 2.1, 11.7           # rough optical oxide, silicon
reflect = (diel_si - diel_ox)/(diel_si + diel_ox)


def image_energy(x):
    total = 0.0
    for n in range(80):
        if n > 0:
            total += reflect**(2*n)/(n*thick)
        total -= reflect**(2*n + 1)*(1/(2*x + 2*n*thick)
                                     + 1/(2*(thick - x) + 2*n*thick))
    return COULOMB*total/(2*diel_ox)


def induced_mode(k, x):
    # Continuity of potential and displacement at both interfaces
    q, u, w = np.exp(-k*thick), np.exp(-k*x), np.exp(-k*(thick - x))
    plus, minus = diel_si + diel_ox, diel_si - diel_ox
    a, b = np.linalg.solve([[-plus, -minus*q], [minus*q, plus]],
                           [minus*u, -minus*w])
    return a*u + b*w


for x in (0.6, 1.0):
    matched = quad(lambda k: induced_mode(k, x), 0, 40, limit=200)[0]
    matched *= COULOMB/(2*diel_ox)
    assert abs(matched/image_energy(x) - 1) < 1e-6

cells = 20000
xs = (np.arange(cells) + 0.5)*thick/cells
eps_bare = phi1 - field*xs
eps_image = np.maximum(eps_bare + image_energy(xs), 0.0)
dS_image = 2*np.mean(kappa(eps_image))*thick - S


# Neglected effect: valence mass different from conduction mass
def S_two_mass(ratio):
    inverse = 1/(c_ox*eps_bare) + 1/(ratio*c_ox*(gap - eps_bare))
    return 2*np.mean(1/np.sqrt(inverse))*thick


assert abs(S_two_mass(1.0)/S - 1) < 1e-6
assert abs(S_two_mass(1e9)/S_par - 1) < 1e-6
mass_ratio = 5.0
dS_mass = S_two_mass(mass_ratio) - S

# Neglected effects: temperature, lateral motion, thickness error
temperature = 400.0
kT = const.k*temperature/const.e
dS_thermal = S_franz(phi1 - kT, phi2 - kT, thick) - S
lateral_mass = 0.19                    # rough silicon transverse mass
k_par2 = FREE*lateral_mass*kT
dS_lateral = 2*np.mean(np.sqrt(kappa(eps_bare)**2 + k_par2))*thick - S
dt = 0.1
dS_thickness = S_franz(phi1, phi2, thick + dt) - S
breakdown = 10.0                       # rough, MV/cm
assert field_MV < breakdown and phi2 > 0

print("INPUTS (rough typical thin gate oxide on silicon)")
print(f"entrance barrier phi1 = {phi1:.2f} eV")
print(f"oxide gap Eg = {gap:.2f} eV")
print(f"band-edge mass m = {mass:.2f} m0")
print(f"thickness t = {thick:.2f} nm")
print(f"field F = {field_MV:.2f} MV/cm")
print(f"rough breakdown field = {breakdown:.1f} MV/cm")
print("INTERMEDIATE VALUES")
print(f"2 m0/hbar^2 = {FREE:.4f} 1/(eV nm^2)")
print(f"oxide voltage = {drop:.3f} V")
print(f"exit barrier phi2 = {phi2:.3f} eV")
for name, p in (("1", phi1), ("2", phi2)):
    print(f"u{name} = {p/gap:.5f}, theta{name} = "
          f"{np.arccos(1 - 2*p/gap):.5f} rad, G{name} = {G(p/gap):.6f}")
print(f"kappa at entrance = {kappa(phi1):.3f} 1/nm")
print(f"kappa at exit = {kappa(phi2):.3f} 1/nm")
print("RESULTS")
print(f"Franz exponent S = {S:.3f} (dimensionless)")
print(f"parabolic exponent = {S_par:.3f} (dimensionless)")
print(f"exp(-S), Franz = {np.exp(-S):.3e}")
print(f"exp(-S), parabolic = {np.exp(-S_par):.3e}")
print(f"ratio Franz/parabolic = {np.exp(S_par - S):.2f}")
print(f"parabolic mass for same S, direct = {mass_direct:.4f} m0")
print(f"parabolic mass for same S, triangular = {mass_tri:.4f} m0")
print(f"Fowler-Nordheim slope, Franz = {S_tri*field_MV:.1f} MV/cm")
print(f"Fowler-Nordheim slope, parabolic = {S_tri_par*field_MV:.1f} MV/cm")
print("APPROACH TO INFINITE GAP (same m, phi1, phi2)")
for Eg in (9.0, 18.0, 90.0, 900.0):
    print(f"Eg = {Eg:.0f} eV: S = {S_franz(phi1, phi2, thick, Eg):.4f}, "
          f"S/S_par = {S_franz(phi1, phi2, thick, Eg)/S_par:.5f}, "
          f"first order = {1 - first/Eg:.5f}")
print("TWO-BAND TRANSMISSION TEST")
print(f"contact kinetic energies = {K_left:.2f}, {K_right:.2f} eV")
print(f"numerical ln T = {lnT_example:.4f}")
print(f"ln contact prefactor = {ln_prefactor:.4f}")
print(f"ln T residual at {thick:.0f} nm = {residuals[0]:.5f}")
print(f"ln T residual at {4*thick:.0f} nm = {residuals[1]:.5f}")
print(f"ln T residual, triangular barrier = {tri_residual:.5f}")
print("NEGLECTED EFFECTS (change of S, dimensionless)")
print(f"permittivities used: oxide {diel_ox:.1f}, silicon {diel_si:.1f}")
print(f"image energy at mid-oxide = {image_energy(thick/2):.3f} eV")
print(f"image force, both band edges lowered = {dS_image:+.3f}")
print(f"valence mass {mass_ratio:.0f} times m = {dS_mass:+.3f}")
print(f"energy raised by kT = {kT:.4f} eV at {temperature:.0f} K: "
      f"{dS_thermal:+.3f}")
print(f"lateral energy kT, mass {lateral_mass:.2f} m0 = {dS_lateral:+.3f}")
print(f"thickness +{dt:.1f} nm at fixed voltage = {dS_thickness:+.3f}")
print("all good")
```

Running it gives:

```
INPUTS (rough typical thin gate oxide on silicon)
entrance barrier phi1 = 3.10 eV
oxide gap Eg = 9.00 eV
band-edge mass m = 0.60 m0
thickness t = 2.00 nm
field F = 6.00 MV/cm
rough breakdown field = 10.0 MV/cm
INTERMEDIATE VALUES
2 m0/hbar^2 = 26.2468 1/(eV nm^2)
oxide voltage = 1.200 V
exit barrier phi2 = 1.900 eV
u1 = 0.34444, theta1 = 1.25443 rad, G1 = 0.119845
u2 = 0.21111, theta2 = 0.95479 rad, G2 = 0.060402
kappa at entrance = 5.657 1/nm
kappa at exit = 4.858 1/nm
RESULTS
Franz exponent S = 21.231 (dimensionless)
parabolic exponent = 25.037 (dimensionless)
exp(-S), Franz = 6.021e-10
exp(-S), parabolic = 1.338e-11
ratio Franz/parabolic = 45.01
parabolic mass for same S, direct = 0.4314 m0
parabolic mass for same S, triangular = 0.4745 m0
Fowler-Nordheim slope, Franz = 256.8 MV/cm
Fowler-Nordheim slope, parabolic = 288.8 MV/cm
APPROACH TO INFINITE GAP (same m, phi1, phi2)
Eg = 9 eV: S = 21.2306, S/S_par = 0.84795, first order = 0.85977
Eg = 18 eV: S = 23.2142, S/S_par = 0.92718, first order = 0.92988
Eg = 90 eV: S = 24.6837, S/S_par = 0.98588, first order = 0.98598
Eg = 900 eV: S = 25.0023, S/S_par = 0.99860, first order = 0.99860
TWO-BAND TRANSMISSION TEST
contact kinetic energies = 0.50, 1.70 eV
numerical ln T = -20.4276
ln contact prefactor = 0.7999
ln T residual at 2 nm = 0.00308
ln T residual at 8 nm = 0.00070
ln T residual, triangular barrier = 0.00698
NEGLECTED EFFECTS (change of S, dimensionless)
permittivities used: oxide 2.1, silicon 11.7
image energy at mid-oxide = -0.181 eV
image force, both band edges lowered = -2.382
valence mass 5 times m = +2.877
energy raised by kT = 0.0345 eV at 400 K: -0.093
lateral energy kT, mass 0.19 m0 = +0.065
thickness +0.1 nm at fixed voltage = +1.062
all good
```
